Half-field transition of an axial dipolar triplet

Two electron spins S1 and S2, each 1/2, sit a fixed distance r apart along the unit vector n. Both have the same isotropic g factor. A static field B points along z, and ω = gμ_B B denotes the Zeeman energy. The Hamiltonian is

H = ω(S1z + S2z) + J S1·S2 + H_dd,

H_dd = J_d [S1·S2 − 3(S1·n)(S2·n)], J_d = μ0 g²μ_B²/(4πr³).

The vector n has polar angle θ from B and azimuth φ from the x axis. A weak microwave field B1, linearly polarized along x and so perpendicular to B, couples to the total spin component S_x. The dipolar coupling is small compared with ω. Spin operators are dimensionless, and all energies are in one common unit.

**(a) Reduce the problem to a single spin S = 1. What becomes of the singlet and of the exchange J?**

Let S = S1 + S2. For a spin 1/2 the square of any component is 1/4, so

(S·n)² = 1/4 + 1/4 + 2(S1·n)(S2·n),

which gives (S1·n)(S2·n) = [(S·n)² − 1/2]/2. Likewise S² = 3/2 + 2 S1·S2. In the triplet S² = 2, hence S1·S2 = 1/4. Inserting both,

H_dd = J_d {1/4 − (3/2)[(S·n)² − 1/2]} = J_d [1 − (3/2)(S·n)²].

This has the standard axial form

H_dd = D[(S·n)² − 2/3], D = −(3/2) J_d.

The constant 2/3 makes the trace over the triplet vanish. The sign of D is negative for a point-dipole pair.

On the singlet |s⟩ the total spin gives zero, so (S1·n)(S2·n)|s⟩ = −(1/4)|s⟩ and S1·S2|s⟩ = −(3/4)|s⟩. Then

H_dd|s⟩ = J_d(−3/4 + 3/4)|s⟩ = 0.

The dipolar coupling neither shifts the singlet nor mixes it with the triplet. The Zeeman term and the microwave operator contain only the total spin, so they do not connect the two either. Exchange moves the whole triplet by J/4 and drops out of every transition within it. This relies on equal g tensors: a difference between the two spins, in g or in a nuclear hyperfine field, would mix singlet and triplet.

What remains is

H = ωS_z + V, V = D[(n·S)² − 2/3].

**(b) Find the matrix elements of V between the states |1⟩, |0⟩, |−1⟩ of S_z.**

Split the axis into parts along and across the field:

n·S = cosθ S_z + sinθ S_φ,

S_φ = cosφ S_x + sinφ S_y = (1/2)(e^(−iφ) S₊ + e^(iφ) S₋).

The order of the operators must be kept when squaring:

(n·S)² = cos²θ S_z² + sinθ cosθ (S_z S_φ + S_φ S_z) + sin²θ S_φ².

For S = 1, S₊|0⟩ = √2|1⟩ and S₊|−1⟩ = √2|0⟩, so

⟨1|S_φ|0⟩ = ⟨0|S_φ|−1⟩ = e^(−iφ)/√2.

Between states m and m', the middle term multiplies the element of S_φ by (m + m'). That factor is +1 for the pair (1, 0) and −1 for the pair (0, −1). With sinθ cosθ = (1/2) sin2θ,

V(1,0) = D sin2θ e^(−iφ)/(2√2),

V(0,−1) = −V(1,0).

The last term joins the outer states through |0⟩:

V(1,−1) = D sin²θ (e^(−iφ)/√2)² = D sin²θ e^(−2iφ)/2.

On the diagonal, S_φ² has the value 1/2 for m = ±1 and 1 for m = 0, so

V(1,1) = V(−1,−1) = D[cos²θ + (1/2) sin²θ − 2/3],

V(0,0) = D[sin²θ − 2/3].

The two outer levels move together at first order. Their separation therefore stays at 2ω, and at a fixed microwave frequency ν the transition between them occurs near half the field of the ordinary lines.

**(c) Find the amplitude M = ⟨+1'|S_x|−1'⟩ to first order in D, where the primed states grow out of |1⟩ and |−1⟩.**

At D = 0 the amplitude vanishes, because S_x changes m by one unit and the transition needs two. The unperturbed energies are ω, 0 and −ω. First-order perturbation theory adds to each state the other states, weighted by the matrix element over the energy difference:

|+1'⟩ = |1⟩ + [V(0,1)/ω]|0⟩ + [V(−1,1)/(2ω)]|−1⟩,

|−1'⟩ = |−1⟩ − [V(0,−1)/ω]|0⟩ − [V(1,−1)/(2ω)]|1⟩.

The phases are fixed by keeping the dominant component of each state real and positive. Normalization changes these expressions only at second order.

Now collect the terms of M linear in D. The admixtures of |1⟩ and |−1⟩ into each other would contribute through ⟨1|S_x|1⟩ and ⟨−1|S_x|−1⟩, which are zero. The admixtures of |0⟩ give two paths. With ⟨1|S_x|0⟩ = ⟨0|S_x|−1⟩ = 1/√2 and V(0,1)* = V(1,0),

M = (1/√2)[−V(0,−1)/ω] + [V(1,0)/ω](1/√2)

= [V(1,0) − V(0,−1)]/(√2 ω)

= 2V(1,0)/(√2 ω).

Inserting the element from part (b),

M = D sin2θ e^(−iφ)/(2ω).

At the half-field resonance hν = 2ω to this order, so

|M| = |D sin2θ|/(hν).

The amplitude is thus smaller than that of an ordinary line by a factor of order |D|/(hν). In each path the dipolar coupling supplies one unit of m and the microwave field the other. The energy denominators of the two paths have opposite signs, and so do the two matrix elements, so the paths add. A weak transverse static field would also mix |0⟩ into the outer states, but its elements V(1,0) and V(0,−1) are equal and the paths would cancel. Tilting the quantization axis is thus not enough; the quadratic form of V is needed.

The formula was compared with direct diagonalization at D/ω = 0.01 for four values of θ and four of φ. The complex amplitudes agreed within 2 × 10⁻⁶, while the largest value the formula can take there is 5 × 10⁻³.

**(d) How does the answer change if B1 is turned about B, circularly polarized, or set parallel to B?**

Write S_x = (S₊ + S₋)/2. The operator S₋ has no element ⟨1|S₋|0⟩ or ⟨0|S₋|−1⟩, so it contributes nothing at first order, and the whole amplitude comes from S₊. If B1 is turned by an angle χ about B, the operator becomes (e^(−iχ)S₊ + e^(iχ)S₋)/2 and M acquires the factor e^(−iχ). To leading order in D, the strength |M|² is unchanged. For the same reason, at this order |M| does not depend on φ and only one sense of circular polarization drives the line.

For B1 parallel to B the operator is S_z. It is diagonal, so the paths through |0⟩ drop out and the direct mixing of the outer states counts:

⟨+1'|S_z|−1'⟩ = (+1)[−V(1,−1)/(2ω)] + (−1)[V(1,−1)/(2ω)]

= −V(1,−1)/ω = −D sin²θ e^(−2iφ)/(2ω).

The two geometries have different angular dependence. At θ = 90° the perpendicular amplitude vanishes, while the parallel one is largest.

**(e) How large is the next correction to |M|, where is |M| zero, and how far does the resonance move?**

Let Θ be time reversal, which is antiunitary and reverses every spin component. The term V is quadratic in S and keeps its sign, while the Zeeman term changes sign. Hence

Θ H(D) Θ⁻¹ = −ωS_z + V = −H(−D).

An eigenstate of H(D) with energy E is therefore turned by Θ into an eigenstate of H(−D) with energy −E. The highest state at D becomes the lowest at −D, and the reverse. Since ⟨Θa|Θb⟩ = ⟨b|a⟩ and ΘS_xΘ⁻¹ = −S_x, the amplitude at −D equals −M(D) up to a phase. So |M|² is even in D. Its expansion begins with D² and continues with D⁴:

|M|² = [D² sin²2θ/(4ω²)][1 + O(D²/ω²)], for sin2θ ≠ 0.

There is no relative correction of order D/ω. At θ = 0.6 rad and φ = 0.4 rad, the error of M relative to the first-order formula fell by a factor 3.992 when D/ω was halved from 0.04 to 0.02, as a quadratic correction requires.

The zeros of the perpendicular amplitude do not depend on perturbation theory. At θ = 0, H commutes with S_z and the states stay pure. At θ = 90°, V contains S_φ², which joins |1⟩ and |−1⟩ but leaves |0⟩ isolated; S_x has no elements within the space of |1⟩ and |−1⟩. Both arguments hold as long as D is too small to change the order of the levels.

For the resonance position, second-order perturbation theory raises the upper level by |V(1,0)|²/ω + |V(1,−1)|²/(2ω) and lowers the lower level by the same amount. The gap becomes

E(+1') − E(−1') = 2ω + 2|V(1,0)|²/ω + |V(1,−1)|²/ω

= 2ω + D²(sin²2θ + sin⁴θ)/(4ω).

Setting this equal to hν, and using ω = hν/2 in the small term, gives

ω_res = hν/2 − D²(sin²2θ + sin⁴θ)/(4hν).

The half-field line moves to slightly lower field for either sign of D.

**(f) What is the intensity of the half-field line relative to the two ordinary lines in a field sweep at fixed ν?**

Take weak microwave power, so that nothing saturates, and hν ≪ kT. The population difference between two levels separated by hν is then the same for all three transitions. The area of an absorption line in a field sweep is proportional to |M|² divided by the slope of the gap with field. That slope is 2gμ_B for the half-field line and gμ_B for each ordinary line. To leading order the ordinary lines have |⟨1|S_x|0⟩|² = |⟨0|S_x|−1⟩|² = 1/2, together 1. Therefore

R = (1/2)|M|² = (1/2)(D sin2θ/hν)².

For pair axes distributed at random, put c = cosθ, so that sin²2θ = 4c²(1 − c²). Its mean over c from 0 to 1 is 4(1/3 − 1/5) = 8/15, and

R_powder = (4/15)(D/hν)².

Since D varies as 1/r³, R varies as 1/r⁶ at fixed frequency, and close pairs dominate. A numerical average over orientations, with resonance fields and amplitudes from diagonalization at |D|/(hν) = 0.02, gave 1.00054 times this formula.

**(g) Apply the result to two dangling-bond (Pb-type) centres on a (111) Si/SiO2 interface, two surface lattice steps apart, at 9.4 GHz and 300 K. How should the sample be turned?**

Take a lattice constant of 0.543 nm as an input of the example, so that r = 2 × 0.543/√2 = 0.768 nm. The digits below follow from this input in the point-dipole model and serve to check the formulas; part (h) shows that spreading the spin over neighbouring atoms can change the amplitude by several per cent, and that exchange may matter more. The dipolar constant is J_d = 114.9 MHz in frequency units, so D = −1.5 × 114.9 = −172.4 MHz, and

|D|/(hν) = 172.4/9400 = 0.0183.

The pair axis lies in the interface plane. Tilt B from the interface normal by β, towards a direction in the plane that makes an angle α with the pair axis, and keep B1 in the plane and perpendicular to B. Then

cosθ = sinβ cosα.

With B along the normal, θ = 90° for every in-plane pair and the half-field line vanishes in the point-dipole model. A tilt of 45° towards the pair axis (α = 0) gives θ = 45° and the largest amplitude, 0.0183. For a pair at α = 60°, the same tilt gives cosθ = 0.707 × 0.5 = 0.354, θ = 69.3° and |M| = 0.0121. At β = 90° the first pair is parallel to B and silent, while the second has θ = 60° and |M| = 0.0159. The numerical output lists further tilts.

At the 45° maximum the intensity ratio is

R = (1/2)(0.01834)² = 1.68 × 10⁻⁴.

The shift from part (e), with sin²2θ + sin⁴θ = 1.25, is 172.4² × 1.25/(4 × 9400) = 0.99 MHz in ω, or 0.035 mT towards lower field. The line itself lies near 168 mT for g close to 2; its exact position depends on the g value, which matters more than this shift.

Misalignment lifts the zero at normal field. Tilting B by 1° towards the pair axis, with B1 still perpendicular to B, gives |M| = 0.01834 × sin 2° = 6.4 × 10⁻⁴, or 3.5 % of the maximum. If instead B stays along the normal and B1 is 1° away from perpendicular, the parallel amplitude of part (d) enters with weight sin 1° and leaves |M| = 3.2 × 10⁻⁴, which is 1.7 % of the maximum.

**(h) How do these numbers stand beside a real interface?**

The Pb centre on (111) Si/SiO2 is a silicon dangling bond pointing along the interface normal, so two such centres share the same g tensor, as part (a) requires. The chosen pair is far closer than a typical one. At a rough density of 5 × 10¹² cm⁻², suited to an interface not passivated with hydrogen, the length 1/√density is about 4.5 nm. For randomly placed centres the mean distance to the nearest neighbour is half of this, about 2.2 nm, and at that distance J_d is about 4.7 MHz, or 4 % of the pair value. R counts only the ordinary lines of the pair itself; isolated centres add to the main line and reduce the ratio seen in a whole sample. Of the neglected effects sized at 45° tilt, the largest is the point-dipole assumption. Placing a rough 20 % of each spin on the three back-bonded atoms raises the amplitude by about 6 %, and hence R by about 12 %, if each share is treated as a point. The dangling orbital is also elongated along the normal, which lowers the amplitude and can be of similar size, so the sign of the total correction is left open here. A rough g anisotropy of 0.007, with the larger g in the plane, raises the amplitude by 0.2 % at the same field through the Zeeman and microwave terms. The g factors inside the dipolar coupling, where the relevant element scales as 2g⊥² + g∥², add about (4/3)(0.007/2) = 0.5 %. A rough isotropic 29Si coupling of 400 MHz on one centre changes the strength |M|² by −0.2 % without exchange and by less than 0.1 % at an exchange of 94 GHz; exchange energies close to ω, where the singlet can cross a triplet level, were not examined. These figures are for an isotropic coupling; an axial one, roughly 255 MHz across and 440 MHz along the normal, gives changes that depend on the sign of J and reach about 0.7 % at |J| = 15 GHz. With B along the normal, and exchange far from such a crossing, an isotropic 29Si coupling of 400 MHz leaves an amplitude between about 3 × 10⁻⁴ and 1.5 × 10⁻³, depending on the exchange, on the direction of B1 in the plane and on the sign of the coupling relative to D. For the negative sign that follows from the magnetic moment of 29Si, at an exchange of 94 GHz, it is 1.0 to 1.5 × 10⁻³, larger than that of a 1° misalignment. Spin on the back-bonded atoms leaves about 1.4 × 10⁻⁴, so the zero there is not exact in a real sample. The high-temperature condition is well met, with hν/(kT) = 1.5 × 10⁻³.

Exchange is the main open point. Its isotropic part cancels, but spin–orbit coupling adds an anisotropic part, whose effect within the triplet is estimated in order of magnitude as (Δg/g)²J. With Δg = 0.007 it reaches a tenth of |D| at J of about 6 meV. The value of J for this pair is not computed here. If it is much larger than that, D can no longer be taken from the distance alone, and the anisotropic part need not be axial about n. A single law in sin2θ then covers all field directions only if the total coupling is axial, with θ measured from its actual axis.

Numbers as computed

```
pair distance r = 0.768 nm
microwave frequency = 9.40 GHz
dipolar constant J_d = 114.9 MHz
zero-field parameter D = -172.4 MHz
|D|/(h nu) = 0.01834
half field without D = 167.708 mT
tilt of B from normal; theta, |M| formula, |M| exact per pair
  tilt  0 deg, pair at  0 deg: theta  90.0 deg, 0.00000, 0.00000
  tilt  0 deg, pair at 60 deg: theta  90.0 deg, 0.00000, 0.00000
  tilt 15 deg, pair at  0 deg: theta  75.0 deg, 0.00917, 0.00917
  tilt 15 deg, pair at 60 deg: theta  82.6 deg, 0.00471, 0.00471
  tilt 30 deg, pair at  0 deg: theta  60.0 deg, 0.01588, 0.01588
  tilt 30 deg, pair at 60 deg: theta  75.5 deg, 0.00888, 0.00888
  tilt 45 deg, pair at  0 deg: theta  45.0 deg, 0.01834, 0.01834
  tilt 45 deg, pair at 60 deg: theta  69.3 deg, 0.01213, 0.01213
  tilt 60 deg, pair at  0 deg: theta  30.0 deg, 0.01588, 0.01589
  tilt 60 deg, pair at 60 deg: theta  64.3 deg, 0.01432, 0.01431
  tilt 90 deg, pair at  0 deg: theta   0.0 deg, 0.00000, 0.00000
  tilt 90 deg, pair at 60 deg: theta  60.0 deg, 0.01588, 0.01588
resonance field at 45 deg tilt = 167.672 mT
downward shift, formula = 0.0353 mT, exact = 0.0353 mT
swept intensity ratio at 45 deg, formula = 1.682e-04
swept intensity ratio at 45 deg, exact = 1.682e-04
powder intensity ratio, formula = 8.968e-05
powder test at D/(h nu) = 0.02: exact/formula = 1.00054
error ratio on halving D = 3.992
neglected effects, 45 deg tilt unless stated:
  higher orders in D: amplitude +0.004 %
  g anisotropy 0.007: amplitude +0.174 %
  20 % of spin on back bonds: amplitude +5.67 %
  29Si coupling 400 MHz, exchange 0 GHz: strength -0.21 %
  29Si coupling 400 MHz, exchange 94 GHz: strength +0.05 %
  B along normal, B1 off by 1 deg: |M| = 3.20e-04
  third centre at 4.47 nm (5e12 cm^-2): J_d = 0.582 MHz, 0.51 % of the pair value
  exchange J at which (dg/g)^2 J = 0.1 |D|: 5.8 meV
  h nu/(k T) at 300 K = 1.50e-03
```
